# Lamellar Period of a Diblock Copolymer When the Chain Is Halved: verification in Python

```python
"""
Result under test: for symmetric diblock lamellae in strong segregation,
with every chain taken as uniformly stretched over half a period,
    L = (8/(3 sqrt 6))**(1/3) * a * chi**(1/6) * N**(2/3),
so halving N at fixed chi multiplies the period L by 2**(-2/3) = 0.630.
L: full lamellar period; a: statistical segment length; N: segments per
chain; chi: interaction parameter per segment. Energies are per chain in kT.
The independent check is one-dimensional self-consistent field theory (SCFT)
for continuous Gaussian chains, with lengths there in units of a*sqrt(N).
"""
import numpy as np
from scipy.optimize import minimize, minimize_scalar
from scipy.special import gammaln

segment_nm = 0.6
chi = 0.2
N_long = 1280
N_short = N_long // 2
prefactor = (8 / (3 * np.sqrt(6))) ** (1 / 3)
ideal_ratio = 2 ** (-2 / 3)


def period_formula(N):
    return prefactor * segment_nm * chi ** (1 / 6) * N ** (2 / 3)


# Stretching cost: exact count of walks whose normal steps are +-a/sqrt(3).
def log_walks(N, net_steps):
    forward = (N + net_steps) / 2
    return gammaln(N + 1) - gammaln(forward + 1) - gammaln(N - forward + 1)


net = 2 * round(period_formula(N_long) / 2 / (segment_nm / np.sqrt(3)) / 2)
extension = net * segment_nm / np.sqrt(3)
walk_cost = log_walks(N_long, 0) - log_walks(N_long, net)
gauss_cost = 3 * extension ** 2 / (2 * N_long * segment_nm ** 2)
assert abs(walk_cost / gauss_cost - 1) < 0.01

# Interfacial energy: minimise the discretised profile functional (a = 1).
x_grid = np.linspace(-8, 8, 121)
dx = x_grid[1] - x_grid[0]


def profile_energy(inner):
    theta = np.concatenate(([0.0], inner, [np.pi / 2]))
    jump = np.diff(theta)
    energy = np.sum(jump ** 2) / (6 * dx)
    energy += chi * dx * np.sum(np.sin(2 * theta) ** 2) / 4
    slope = (jump[:-1] - jump[1:]) / (3 * dx)
    slope += chi * dx * np.sin(4 * inner) / 2
    return energy, slope


start = np.linspace(0, np.pi / 2, len(x_grid))[1:-1]
gamma_numeric = minimize(profile_energy, start, jac=True,
                         method="L-BFGS-B").fun
gamma_formula = np.sqrt(chi / 6)
# The tolerance covers the second-order grid error of the profile.
assert abs(gamma_numeric / gamma_formula - 1) < 0.01


# Energy balance, using the numerically obtained interfacial energy.
def energy_parts(L, N):
    stretch = 3 * (L / 2) ** 2 / (2 * N * segment_nm ** 2)
    interface = gamma_numeric * segment_nm * 2 * N / L
    return stretch, interface


def period_minimised(N):
    return minimize_scalar(lambda L: sum(energy_parts(L, N)),
                           bounds=(2, 300), method="bounded",
                           options={"xatol": 1e-7}).x


L_long, L_short = period_minimised(N_long), period_minimised(N_short)
stretch_long, interface_long = energy_parts(L_long, N_long)
stretch_short, interface_short = energy_parts(L_short, N_short)
assert abs(L_long / period_formula(N_long) - 1) < 0.005
assert abs(L_short / period_formula(N_short) - 1) < 0.005
assert abs(L_short / L_long - ideal_ratio) < 1e-4
assert abs(interface_long / stretch_long - 2) < 1e-3


# SCFT on half a period; the B profile is the mirror image of the A profile.
def squared_modes(M):
    k = np.arange(M)
    basis = np.cos(np.pi * np.outer(np.arange(M) + 0.5, k) / M)
    basis *= np.sqrt(2 / M)
    basis[:, 0] /= np.sqrt(2)
    return (basis * k ** 2) @ basis.T


def chain_statistics(field, period, modes):
    """A density and d(ln Q)/d(ln period), Q = chain partition function."""
    M = len(field)
    kinetic = (2 * np.pi / period) ** 2 / 6 * modes
    lam, U = np.linalg.eigh(kinetic + np.diag(field))
    free_end = U.sum(axis=0)
    junction = U @ (np.exp(-lam / 2) * free_end)
    other_block = U.T @ junction[::-1]
    Q = np.mean(junction * junction[::-1])
    gap = np.maximum(np.abs(lam[:, None] - lam[None, :]), 1e-12)
    low = np.minimum(lam[:, None], lam[None, :])
    contour = np.exp(-low / 2) * (-np.expm1(-gap / 2)) / gap
    weight = contour * np.outer(free_end, other_block)
    density = np.sum((U @ weight) * U, axis=1) / Q
    stress = 4 * np.sum(weight * (U.T @ kinetic @ U)) / (M * Q)
    return density, stress


def damped_newton(equations, v):
    """Newton iteration with difference Jacobian and step halving."""
    r = equations(v)
    for _ in range(15):
        if np.max(np.abs(r)) < 1e-7:
            break
        jacobian = np.empty((len(v), len(v)))
        for i in range(len(v)):
            shifted = v.copy()
            shifted[i] += 1e-5
            jacobian[:, i] = (equations(shifted) - r) / 1e-5
        step = np.linalg.solve(jacobian, -r)
        scale = min(1.0, 0.1 / max(abs(step[-1]), 1e-12))
        improved = False
        for _halving in range(10):
            trial = equations(v + scale * step)
            if np.linalg.norm(trial) < np.linalg.norm(r):
                v, r, improved = v + scale * step, trial, True
                break
            scale /= 2
        if not improved:
            break
    return v, np.max(np.abs(r))


def solve_scft(chiN, M=64):
    modes = squared_modes(M)
    period = 0.95 * prefactor * chiN ** (1 / 6)
    x = (np.arange(M) + 0.5) / M * period / 2
    field = chiN / 2 * np.tanh((x - period / 4) * np.sqrt(6 * chiN))

    # Relaxation for a starting field: the composition part follows the
    # local composition, the pressure part corrects the total density.
    for _ in range(200):
        density, _unused = chain_statistics(field, period, modes)
        total = density + density[::-1]
        composition = (density[::-1] - density) / total
        odd_field = (field - field[::-1]) / 2
        field = field + 0.2 * (chiN / 2 * composition - odd_field)
        field = field + 1.5 * (total - 1)

    def equations(v):
        w = v[:-1]
        density, stress = chain_statistics(w, np.exp(v[-1]), modes)
        r = chiN * density[::-1] + (w[::-1] - w - chiN) / 2
        return np.append(r + np.mean(w), stress)

    v, residual = damped_newton(equations, np.append(field, np.log(period)))
    assert residual < 1e-5, f"SCFT residual {residual:.2e} at chi*N={chiN}"
    period = np.exp(v[-1])
    density, _unused = chain_statistics(v[:-1], period, modes)
    return period, density.max()


lengths = [N_long // 2 ** j for j in range(5)]
scft_nm, purity = [], []
for N in lengths:
    reduced, top = solve_scft(chi * N)
    scft_nm.append(reduced * segment_nm * np.sqrt(N))
    purity.append(top)
scft_ratios = [scft_nm[j + 1] / scft_nm[j] for j in range(4)]
fine_nm = solve_scft(chi * N_long, 84)[0] * segment_nm * np.sqrt(N_long)
assert abs(fine_nm / scft_nm[0] - 1) < 2e-3
assert purity[0] > 0.98 and purity[1] > 0.98
# Tolerances allow for finite-segregation corrections and, in the period
# itself, for the formula's assumption of uniformly stretched chains.
assert abs(scft_ratios[0] - ideal_ratio) < 0.02
assert abs(scft_nm[0] / period_formula(N_long) - 1) < 0.15
assert abs(scft_ratios[-1] - ideal_ratio) > abs(scft_ratios[0] - ideal_ratio)

width_nm = 2 * segment_nm / np.sqrt(6 * chi)
print(f"segment length a = {segment_nm:.1f} nm")
print(f"interaction parameter chi = {chi:.1f} (dimensionless)")
print(f"chain lengths N = {N_long}, {N_short} segments")
print(f"chi*N = {chi*N_long:.0f}, {chi*N_short:.0f} (dimensionless)")
print(f"period prefactor = {prefactor:.4f} (dimensionless)")
print(f"formula period, long chain = {period_formula(N_long):.2f} nm")
print(f"formula period, short chain = {period_formula(N_short):.2f} nm")
print(f"minimised period, long chain = {L_long:.2f} nm")
print(f"minimised period, short chain = {L_short:.2f} nm")
print(f"minimised period ratio = {L_short/L_long:.4f}")
print(f"2**(-2/3) = {ideal_ratio:.4f}")
print(f"ideal-coil ratio 2**(-1/2) = {2**-0.5:.4f}")
print(f"stretching energy, long chain = {stretch_long:.3f} kT")
print(f"interface energy, long chain = {interface_long:.3f} kT")
print(f"stretching energy, short chain = {stretch_short:.3f} kT")
print(f"interface energy, short chain = {interface_short:.3f} kT")
print(f"walk test: extension = {extension:.2f} nm")
print(f"walk test: exact count cost = {walk_cost:.4f} kT")
print(f"walk test: Gaussian cost = {gauss_cost:.4f} kT")
print(f"gamma/(rho kT a), numerical = {gamma_numeric:.5f}")
print(f"gamma/(rho kT a), formula = {gamma_formula:.5f}")
print(f"interface width 2a/sqrt(6 chi) = {width_nm:.2f} nm")
print(f"extension/contour, long chain = "
      f"{L_long/2/(N_long*segment_nm):.4f}")
for N, L, top in zip(lengths, scft_nm, purity):
    print(f"SCFT N={N}, chi*N={chi*N:.0f}: period = {L:.2f} nm, "
          f"formula = {period_formula(N):.2f} nm, max A fraction = {top:.4f}")
for j, ratio in enumerate(scft_ratios):
    print(f"SCFT period ratio, N {lengths[j]} to {lengths[j+1]} "
          f"= {ratio:.4f}")
print(f"SCFT period, long chain, finer grid = {fine_nm:.2f} nm")
print("tests ok")
```

It prints:

```
segment length a = 0.6 nm
interaction parameter chi = 0.2 (dimensionless)
chain lengths N = 1280, 640 segments
chi*N = 256, 128 (dimensionless)
period prefactor = 1.0287 (dimensionless)
formula period, long chain = 55.65 nm
formula period, short chain = 35.05 nm
minimised period, long chain = 55.64 nm
minimised period, short chain = 35.05 nm
minimised period ratio = 0.6300
2**(-2/3) = 0.6300
ideal-coil ratio 2**(-1/2) = 0.7071
stretching energy, long chain = 2.519 kT
interface energy, long chain = 5.039 kT
stretching energy, short chain = 2.000 kT
interface energy, short chain = 3.999 kT
walk test: extension = 27.71 nm
walk test: exact count cost = 2.4997 kT
walk test: Gaussian cost = 2.5000 kT
gamma/(rho kT a), numerical = 0.18252
gamma/(rho kT a), formula = 0.18257
interface width 2a/sqrt(6 chi) = 1.10 nm
extension/contour, long chain = 0.0362
SCFT N=1280, chi*N=256: period = 59.40 nm, formula = 55.65 nm, max A fraction = 1.0000
SCFT N=640, chi*N=128: period = 37.12 nm, formula = 35.05 nm, max A fraction = 1.0000
SCFT N=320, chi*N=64: period = 23.03 nm, formula = 22.08 nm, max A fraction = 1.0000
SCFT N=160, chi*N=32: period = 14.08 nm, formula = 13.91 nm, max A fraction = 0.9978
SCFT N=80, chi*N=16: period = 8.31 nm, formula = 8.76 nm, max A fraction = 0.9550
SCFT period ratio, N 1280 to 640 = 0.6249
SCFT period ratio, N 640 to 320 = 0.6205
SCFT period ratio, N 320 to 160 = 0.6112
SCFT period ratio, N 160 to 80 = 0.5900
SCFT period, long chain, finer grid = 59.39 nm
tests ok
```
